# LS-to-jj frame transformation for Rydberg levels of argon-like atoms: test program

```python
"""
Result under test: LS -> jj frame transformation for a p^5 ion core plus an
outer electron l.  Bound levels of total J obey
    det[ U_ia sin(pi (nu_i + mu_a)) ] = 0,   E = I_i - 1/(2 nu_i^2),
a = (L,S): short-range eigenchannel with quantum defect mu_a (no spin-orbit),
i = (Jc,j): fragmentation channel with ion threshold I_i,
U = recoupling matrix given by a 9j symbol, Delta = I(1/2) - I(3/2).
Reference: diagonalization of the coupled radial Hamiltonian with the ion
spin-orbit operator acting at every radius.  Hartree atomic units.
"""
import numpy as np
from math import factorial, pi, sqrt
from scipy.linalg import eigh, block_diag
from scipy.integrate import quad
from scipy.constants import physical_constants
from sympy import Rational
from sympy.physics.wigner import wigner_9j

TO_CM = physical_constants["hartree-inverse meter relationship"][0] / 100
DELTA = 0.005
STRENGTH = {(0, 1, 0): 0.4, (0, 1, 1): 0.8,
            (2, 1, 0): 1.0, (2, 1, 1): 3.0, (2, 2, 0): 2.0,
            (2, 2, 1): 2.5, (2, 3, 0): 1.5, (2, 3, 1): 3.5}
J_VALUES = {0: (0, 1, 2), 1: (0, 1, 2, 3), 2: (0, 1, 2, 3, 4)}
NBASIS, LAM, NMAX = 80, 0.3, 12


# ---------- angular momentum algebra from operator matrices ----------
def angular_operator(slot, twice):
    """(z component, raising operator) of one momentum in the product space."""
    j = twice[slot] / 2
    m = j - np.arange(twice[slot] + 1)
    parts = (np.diag(m), np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1))
    out = []
    for part in parts:
        full = np.eye(1)
        for s, t in enumerate(twice):
            full = np.kron(full, part if s == slot else np.eye(t + 1))
        out.append(full)
    return out


def add(a, b):
    return [a[0] + b[0], a[1] + b[1]]


def dot(a, b):
    return a[0] @ b[0] + 0.5 * (a[1] @ b[1].T + a[1].T @ b[1])


def build_channels(l, J):
    twice = (2, 1, 2 * l, 1)
    Lc, Sc, le, se = [angular_operator(s, twice) for s in range(4)]
    total = add(add(Lc, Sc), add(le, se))
    keep = np.where(abs(np.diag(total[0]) - J) < 1e-9)[0]
    cut = np.ix_(keep, keep)
    J2 = dot(total, total)[cut]

    def frame(a, b):
        a2, b2 = dot(a, a)[cut], dot(b, b)[cut]
        vec = eigh(a2 + sqrt(2) * b2 + sqrt(3) * J2)[1]
        jj = np.einsum("ka,kl,la->a", vec, J2, vec)
        vec = vec[:, abs(jj - J * (J + 1)) < 1e-7]
        labels = []
        for v in vec.T:
            q = [(-1 + sqrt(1 + 4 * (v @ o @ v))) / 2 for o in (a2, b2)]
            labels.append(tuple(round(2 * x) / 2 for x in q))
        return labels, vec

    ls, v_ls = frame(add(Lc, le), add(Sc, se))
    jj, v_jj = frame(add(Lc, Sc), add(le, se))
    so = v_ls.T @ dot(Lc, Sc)[cut] @ v_ls
    return {"ls": ls, "jj": jj, "LcSc": so, "overlap": v_jj.T @ v_ls}


def recoupling(l, J, ls, jj):
    def r(x):
        return Rational(int(round(2 * x)), 2)
    U = np.zeros((len(jj), len(ls)))
    for i, (jc, j) in enumerate(jj):
        for a, (L, S) in enumerate(ls):
            w = wigner_9j(1, l, r(L), r(0.5), r(0.5), r(S), r(jc), r(j), r(J))
            U[i, a] = sqrt((2*L+1) * (2*S+1) * (2*jc+1) * (2*j+1)) * float(w)
    return U


def loops(M):
    """Products over closed loops: independent of the signs of basis states."""
    return np.einsum("ia,ib,ja,jb->ijab", M, M, M, M)


CH = {}
for l in J_VALUES:
    for J in J_VALUES[l]:
        c = build_channels(l, J)
        U = recoupling(l, J, c["ls"], c["jj"])
        assert np.allclose(U @ U.T, np.eye(len(U)), atol=1e-12)
        assert np.allclose(loops(U), loops(c["overlap"]), atol=1e-10)
        core32 = np.array([jc == 1.5 for jc, _ in c["jj"]])
        for a, (L, S) in enumerate(c["ls"]):
            if S == 0:
                assert abs(np.sum(U[core32, a]**2) - 2 / 3) < 1e-12
        c["U"] = U
        CH[l, J] = c


# ---------- radial problem in a Coulomb-Sturmian basis ----------
def radial_matrices(l, beta):
    k = np.arange(NBASIS)
    al = 2 * l + 1
    off = -np.sqrt(k[1:] * (k[1:] + al))
    S = (np.diag(2.0 * k + al + 1) + np.diag(off, 1) + np.diag(off, -1)) / (2*LAM)
    H0 = np.diag(LAM * (k + l + 1) - 1.0) - LAM**2 / 2 * S
    x, w = np.polynomial.legendre.leggauss(400)
    r, w = 20 * (x + 1), 20 * w
    y = 2 * LAM * r
    f = np.zeros((NBASIS, len(r)))
    f[0] = y**(l + 1) * np.exp(-y / 2) / sqrt(factorial(al))
    for n in range(NBASIS - 1):
        prev = sqrt(n * (n + al)) * f[n - 1] if n else 0.0
        f[n + 1] = ((2*n + al + 1 - y) * f[n] - prev) / sqrt((n+1) * (n+al+1))
    V = -(f * (w * np.exp(-beta * r) / r)) @ f.T
    return S, H0, V


RAD = {(0, 1.0): radial_matrices(0, 1.0), (2, 1.0): radial_matrices(2, 1.0),
       (0, 0.5): radial_matrices(0, 0.5)}
for l in (0, 2):
    S, H0, V = RAD[l, 1.0]
    n = np.arange(l + 1, NMAX + 1)
    hyd = eigh(H0, S, eigvals_only=True)[:len(n)]
    assert np.max(abs(hyd + 0.5 / n**2)) < 1e-9


def defect_fit(l, strength, beta):
    """Smooth defect mu(energy) from one channel without spin-orbit coupling."""
    S, H0, V = RAD[l, beta]
    n = np.arange(l + 1, NMAX + 1)
    E = eigh(H0 + strength * V, S, eigvals_only=True)[:len(n)]
    mu = n - 1 / np.sqrt(-2 * E)
    use = n >= 2
    return np.polyfit(E[use], mu[use], 4)


FIT = {key: defect_fit(key[0], A, 1.0) for key, A in STRENGTH.items()}


def coupled_levels(l, J, delta, beta=1.0, scale=1.0):
    S, H0, V = RAD[l, beta]
    c = CH[l, J]
    H = block_diag(*[H0 + scale * STRENGTH[(l,) + a] * V for a in c["ls"]])
    H = H - (2 * delta / 3) * np.kron(c["LcSc"], S)
    return eigh(H, np.kron(np.eye(len(c["ls"])), S))


# ---------- quantum-defect side ----------
def thresholds(l, J, delta):
    return np.array([-delta / 3 if jc == 1.5 else 2 * delta / 3
                     for jc, _ in CH[l, J]["jj"]])


def channel_data(E, l, J, delta, fits, mode="full"):
    U, I = CH[l, J]["U"], thresholds(l, J, delta)
    nu = 1 / np.sqrt(2 * (I - E))
    centre = (U**2).T @ I
    mu = np.empty(len(I))
    for a, lab in enumerate(CH[l, J]["ls"]):
        p = fits[(l,) + lab]
        mu[a] = p[-1] if mode == "constant" else np.polyval(p, E - centre[a])
    return U, nu, mu


def eigenphases(E, l, J, delta, fits, mode="full"):
    """Eigenphases / 2 pi, and the number of levels below E."""
    U, nu, mu = channel_data(E, l, J, delta, fits, mode)
    if mode == "unmixed":
        scat = np.diag(np.exp(2j * pi * (U**2 @ mu)))
    else:
        scat = (U * np.exp(2j * pi * mu)) @ U.T
    ph = np.angle(np.linalg.eigvals(np.exp(2j * pi * nu)[:, None] * scat)) / (2*pi)
    count = int(round(np.sum(nu) + np.sum(mu) - np.sum(ph % 1.0)))
    return ph, count - l * len(nu)


def selected(levels, l, J, delta):
    """Indices of levels from the start of the tested range to nu = 10.5."""
    I0 = thresholds(l, J, delta).min()
    low = 1.5 if l == 0 else 2.5
    inside = (levels > I0 - 0.5 / low**2) & (levels < I0 - 0.5 / 10.5**2)
    return np.where(inside)[0], I0 - 0.5 / low**2, I0 - 0.5 / 11.5**2, I0


def predict(index, lo, hi, l, J, delta, mode="full"):
    for _ in range(46):
        mid = 0.5 * (lo + hi)
        if eigenphases(mid, l, J, delta, FIT, mode)[1] > index:
            hi = mid
        else:
            lo = mid
    return 0.5 * (lo + hi)


def phase_error(levels, l, J, delta, fits):
    idx = selected(levels, l, J, delta)[0]
    return max(np.min(abs(eigenphases(levels[k], l, J, delta, fits)[0]))
               for k in idx)


print(f"ion splitting Delta = {DELTA} hartree = {DELTA*TO_CM:.1f} cm^-1")
print("A_LS, defect at threshold, slope dmu/dE (1/hartree), range exp(-r):")
for (l, L, S), A in STRENGTH.items():
    p = FIT[l, L, S]
    print(f"  {'s' if l == 0 else 'd'} {2*S+1}{'SPDF'[L]}: A={A:.1f}"
          f" mu={p[-1]:.5f} slope={p[-2]:.4f}")

r0 = 4.0
gain = quad(lambda t: 2*t*(sqrt(2*(DELTA + 1/t**2)) - sqrt(2/t**2)),
            0, sqrt(r0))[0]
estimate = sqrt(2) / 3 * r0**1.5 * DELTA
assert abs(gain / estimate - 1) < 0.02
print(f"phase change inside r0={r0:.0f} bohr: integral {gain:.5f},"
      f" estimate {estimate:.5f} rad")

# ---------- all s and d series at the chosen splitting ----------
STORE = {}
worst = {"full": 0.0, "unmixed": 0.0, "constant": 0.0}
n_series = n_levels = 0
print("series: channels, levels, max error in nu, max error in cm^-1 (one channel: defect-fit residual only)")
for l in (0, 2):
    for J in J_VALUES[l]:
        E, vec = coupled_levels(l, J, DELTA)
        idx, lo, hi, I0 = selected(E, l, J, DELTA)
        nu_ref = 1 / np.sqrt(2 * (I0 - E[idx]))
        for mode in worst:
            P = np.array([predict(k, lo, hi, l, J, DELTA, mode) for k in idx])
            err = np.max(abs(1 / np.sqrt(2 * (I0 - P)) - nu_ref))
            worst[mode] = max(worst[mode], err)
            if mode == "full":
                pred, err_full = P, err
        for e in pred:
            U, nu, mu = channel_data(e, l, J, DELTA, FIT)
            M = U * np.sin(pi * (nu[:, None] + mu[None, :]))
            assert np.linalg.svd(M, compute_uv=False)[-1] < 1e-7
        STORE[l, J] = (E, vec, idx, pred)
        n_series += len(CH[l, J]["jj"])
        n_levels += len(idx)
        print(f"  {'s' if l == 0 else 'd'} J={J}: {len(CH[l, J]['jj'])}"
              f" {len(idx)} {err_full:.2e}"
              f" {np.max(abs(pred - E[idx]))*TO_CM:.3f}")
assert worst["full"] < 0.01
assert worst["unmixed"] > 5 * worst["full"]
print(f"{len(STRENGTH)} defects, {n_series} series, {n_levels} levels compared")
print(f"max error in nu, frame transformation: {worst['full']:.2e}")
print(f"max error in nu, channel mixing dropped: {worst['unmixed']:.2e}")
print(f"max error in nu, constant defects: {worst['constant']:.2e}")

# ---------- two-channel case in detail: s electron, J = 1 ----------
E, vec, idx, pred = STORE[0, 1]
c = CH[0, 1]
sing = [S for _, S in c["ls"]].index(0.0)
i32 = [jc for jc, _ in c["jj"]].index(1.5)
trip, i12 = 1 - sing, 1 - i32
print(f"s J=1: weight of Jc=3/2 in 1P = {c['U'][i32, sing]**2:.6f}")
print("s J=1 levels: E coupled, E predicted (hartree), nu(3/2), nu(1/2),"
      " weight 1P, weight Jc=3/2")
ls_pure, jj_pure = [], []
Smat = RAD[0, 1.0][0]
for k, e in zip(idx, pred):
    _, nu, mu = channel_data(e, 0, 1, DELTA, FIT)
    s = np.sin(pi * (nu[:, None] + mu[None, :]))
    closed = (2*s[i32, sing]*s[i12, trip] + s[i32, trip]*s[i12, sing]) / 3
    assert abs(closed) < 1e-7
    comp = vec[:, k].reshape(2, NBASIS)
    w_ls = np.einsum("ak,kl,al->a", comp, Smat, comp)
    rot = c["overlap"] @ comp
    w_jj = np.einsum("ak,kl,al->a", rot, Smat, rot)
    ls_pure.append(w_ls.max())
    jj_pure.append(w_jj.max())
    print(f"  {E[k]:.7f} {e:.7f} {nu[i32]:.4f} {nu[i12]:.4f}"
          f" {w_ls[sing]:.4f} {w_jj[i32]:.4f}")
assert min(ls_pure[:2]) > 0.95 and np.mean(ls_pure[-5:]) < min(ls_pure[:2])
assert np.mean(jj_pure[-5:]) > max(jj_pure[:2])
print(f"mean purity, lowest 2: LS {np.mean(ls_pure[:2]):.4f},"
      f" jj {np.mean(jj_pure[:2]):.4f}")
print(f"mean purity, highest 5: LS {np.mean(ls_pure[-5:]):.4f},"
      f" jj {np.mean(jj_pure[-5:]):.4f}")

# ---------- how the error depends on splitting and on range ----------
scaling = []
for d in (4 * DELTA, 2 * DELTA, DELTA):
    errs = []
    for l in (0, 2):
        for J in J_VALUES[l]:
            lev = STORE[l, J][0] if d == DELTA else coupled_levels(l, J, d)[0]
            errs.append(phase_error(lev, l, J, d, FIT))
    scaling.append(max(errs))
    print(f"Delta={d:.3f} hartree: max defect mismatch {scaling[-1]:.3e}")
assert scaling[2] < 0.6 * scaling[0]

shrink = 0.6
long_fit = {key: defect_fit(0, shrink * A, 0.5)
            for key, A in STRENGTH.items() if key[0] == 0}
short_err = phase_error(E, 0, 1, DELTA, FIT)
long_lev = coupled_levels(0, 1, DELTA, 0.5, shrink)[0]
long_err = phase_error(long_lev, 0, 1, DELTA, long_fit)
assert long_err > short_err
print(f"s J=1 mismatch: range 1 bohr {short_err:.3e}, range 2 bohr"
      f" (A times {shrink}) {long_err:.3e}")
print(f"range 2 bohr defects: 1P {long_fit[0, 1, 0][-1]:.4f},"
      f" 3P {long_fit[0, 1, 1][-1]:.4f}")
print("no test failed")
```

Running it gives:

```
ion splitting Delta = 0.005 hartree = 1097.4 cm^-1
A_LS, defect at threshold, slope dmu/dE (1/hartree), range exp(-r):
  s 1P: A=0.4 mu=0.13882 slope=-0.0414
  s 3P: A=0.8 mu=0.26736 slope=-0.0716
  d 1P: A=1.0 mu=0.02026 slope=0.1051
  d 3P: A=3.0 mu=0.07730 slope=0.3983
  d 1D: A=2.0 mu=0.04516 slope=0.2340
  d 3D: A=2.5 mu=0.06009 slope=0.3107
  d 1F: A=1.5 mu=0.03201 slope=0.1660
  d 3F: A=3.5 mu=0.09755 slope=0.4994
phase change inside r0=4 bohr: integral 0.01880, estimate 0.01886 rad
series: channels, levels, max error in nu, max error in cm^-1 (one channel: defect-fit residual only)
  s J=0: 1 9 3.78e-08 0.000
  s J=1: 2 15 2.24e-04 1.269
  s J=2: 1 9 3.78e-08 0.000
  d J=0: 1 8 1.16e-08 0.000
  d J=1: 3 21 2.26e-03 8.692
  d J=2: 4 26 2.60e-03 10.804
  d J=3: 3 21 3.01e-03 12.220
  d J=4: 1 8 1.35e-08 0.000
8 defects, 16 series, 117 levels compared
max error in nu, frame transformation: 3.01e-03
max error in nu, channel mixing dropped: 5.83e-02
max error in nu, constant defects: 3.46e-02
s J=1: weight of Jc=3/2 in 1P = 0.666667
s J=1 levels: E coupled, E predicted (hartree), nu(3/2), nu(1/2), weight 1P, weight Jc=3/2
  -0.1680641 -0.1680699 1.7334 1.7080 0.0102 0.4292
  -0.1451937 -0.1451882 1.8665 1.8348 0.9898 0.5720
  -0.0665308 -0.0665345 2.7763 2.6751 0.1559 0.7186
  -0.0602117 -0.0602080 2.9225 2.8052 0.8440 0.2844
  -0.0362400 -0.0362419 3.8028 3.5545 0.4242 0.9287
  -0.0316085 -0.0316067 4.0866 3.7829 0.5756 0.0779
  -0.0232261 -0.0232269 4.8157 4.3388 0.5545 0.9723
  -0.0186522 -0.0186514 5.4257 4.7690 0.4468 0.0579
  -0.0163796 -0.0163800 5.8295 5.0362 0.6065 0.9576
  -0.0124921 -0.0124925 6.7960 5.6209 0.5989 0.9105
  -0.0116132 -0.0116127 7.0902 5.7839 0.4274 0.1077
  -0.0098360 -0.0098362 7.8232 6.1617 0.6379 0.9799
  -0.0081250 -0.0081251 8.7987 6.6057 0.6293 0.9420
  -0.0075513 -0.0075511 9.2180 6.7777 0.3994 0.0936
  -0.0068391 -0.0068392 9.8318 7.0109 0.6479 0.9717
mean purity, lowest 2: LS 0.9898, jj 0.5714
mean purity, highest 5: LS 0.6177, jj 0.9384
Delta=0.020 hartree: max defect mismatch 5.857e-03
Delta=0.010 hartree: max defect mismatch 2.980e-03
Delta=0.005 hartree: max defect mismatch 1.469e-03
s J=1 mismatch: range 1 bohr 1.008e-04, range 2 bohr (A times 0.6) 1.816e-04
range 2 bohr defects: 1P 0.1249, 3P 0.2427
no test failed
```
